# Which Phonons Carry the Heat in a Rough-Walled Rod?: test program

```python
"""Boundary-limited phonon conduction in a long rod with diffuse walls.

Result under test: each branch of sound speed c conducts
    kappa = C c D / 3,   C = (2 pi^2/15) kB (kB T / hbar c)^3,
so kappa varies as 1/c^2 and the transverse share of the heat is
    2 / (2 + r^2),   r = cT / cL.
Symbols: D rod diameter, T temperature, C heat capacity per volume of one
branch, cT and cL transverse and longitudinal sound speeds, k wavevector,
p specular probability of a wall, eta rms wall roughness.
"""
import numpy as np
from scipy.constants import hbar, k as kB, pi
from scipy.integrate import quad
from scipy.optimize import minimize_scalar
from scipy.special import jn_zeros

# Round example values, in the rough regime of LiF
diameter = 500e-9
rod_length = 50e-6
temperature = 4.0
c_trans = 4200.0
c_long = 7000.0
roughness = 5e-9
polished_roughness = 1e-9
bulk_path = 1e-3          # rough assumed bulk mean free path, m
atom_spacing = 0.2e-9     # rough spacing of neighbouring atoms, m
ratio = c_trans / c_long


def heat_capacity(speed):
    return 2 * pi**2 / 15 * kB * (kB * temperature / (hbar * speed))**3


def branch_conductivity(speed):
    return heat_capacity(speed) * speed * diameter / 3


def share_formula(r):
    return 2 / (2 + r**2)


# ---- Heat capacity from an explicit sum over modes of a periodic box ----
box = 2 * pi * hbar * c_trans / (0.45 * kB * temperature)
n_max = 78
n = np.arange(-n_max, n_max + 1)
n_squared = (n[:, None, None]**2 + n[None, :, None]**2 + n[None, None, :]**2)
shell_count = np.bincount(n_squared.ravel())
shell_radius = np.sqrt(np.arange(len(shell_count)))


def box_energy(speed, temp):
    quantum = hbar * speed * 2 * pi / box * shell_radius[1:]
    x = np.minimum(quantum / (kB * temp), 600.0)
    # the uniform mode has the classical limit kB*T of the same expression
    return kB * temp + np.sum(shell_count[1:] * quantum / np.expm1(x))


def summed_heat_capacity(speed):
    step = 1e-3 * temperature
    rise = (box_energy(speed, temperature + step)
            - box_energy(speed, temperature - step))
    return rise / (2 * step) / box**3


C_sum_T = summed_heat_capacity(c_trans)
C_sum_L = summed_heat_capacity(c_long)
assert abs(C_sum_T / heat_capacity(c_trans) - 1) < 1e-4
assert abs(C_sum_L / heat_capacity(c_long) - 1) < 1e-4


# ---- Mean backward distance in the cross-section, by ray tracing ----
def traced_distance(p, bounces):
    """Mean of the distances back to the walls, weighted by p per bounce,
    in a disc of unit diameter."""
    m = 300
    radius = 0.5
    rad = (np.arange(m) + 0.5) / m * radius
    angle = (np.arange(m) + 0.5) / m * 2 * pi
    r_grid, a_grid = np.meshgrid(rad, angle, indexing="ij")
    px, py = r_grid.copy(), np.zeros_like(r_grid)
    ux, uy = np.cos(a_grid), np.sin(a_grid)
    total = np.zeros_like(r_grid)
    for bounce in range(bounces + 1):
        along = px * ux + py * uy
        inside = radius**2 - px**2 - py**2 + along**2
        distance = -along + np.sqrt(np.maximum(inside, 0))
        total += p**bounce * distance
        px, py = px + distance * ux, py + distance * uy
        # keep the hit on the wall and the direction of unit length:
        # otherwise rounding errors grow exponentially with the bounces
        size = np.hypot(px, py)
        nx, ny = px / size, py / size
        px, py = radius * nx, radius * ny
        normal = ux * nx + uy * ny
        ux, uy = ux - 2 * normal * nx, uy - 2 * normal * ny
        norm = np.hypot(ux, uy)
        ux, uy = ux / norm, uy / norm
    return np.sum(total * r_grid) / np.sum(r_grid)


distance_diffuse = traced_distance(0.0, 0)
distance_half = traced_distance(0.5, 45)
assert abs(distance_diffuse / (4 / (3 * pi)) - 1) < 1e-3
assert abs(distance_half / distance_diffuse - (1 + 0.5) / (1 - 0.5)) < 3e-3
angle_mean = quad(lambda mu: mu**2 / np.sqrt(1 - mu**2), 0, 1)[0]
free_path = 3 * angle_mean * distance_diffuse      # in diameters
assert abs(free_path - 1) < 1e-3

# Share assembled from the mode sums only
share = share_formula(ratio)
share_sum = 2 * C_sum_T * c_trans / (2 * C_sum_T * c_trans + C_sum_L * c_long)
assert abs(share_sum - share) < 1e-4


# ---- Finite rod between black ends, walls that convert polarizations ----
def end_integral(x):
    """Integral from 0 to x of the wall-to-end view factor (x in diameters)."""
    return x / (2 * (np.sqrt(x**2 + 1) + x))


def rod_exchange(length, convert, cell=0.1):
    """Transmission of each branch; convert = chance that L leaves as T."""
    count = int(round(length / cell))
    edge = np.arange(count + 1) * cell
    gap = cell * np.arange(count)
    row = np.empty(count)
    row[0] = 1 - 2 * end_integral(cell) / cell
    g = gap[1:]
    row[1:] = -(end_integral(g + cell) - 2 * end_integral(g)
                + end_integral(g - cell)) / cell
    index = np.arange(count)
    wall_wall = row[np.abs(index[:, None] - index[None, :])]
    to_hot = np.diff(end_integral(edge))
    flux = np.array([2 / c_trans**2, 1 / c_long**2])
    back = convert * flux[1] / flux[0]
    chance = np.array([[1 - back, back], [convert, 1 - convert]])
    mixing = chance.T * flux[None, :] / flux[:, None]
    system = np.eye(2 * count) - np.kron(mixing, wall_wall)
    source = np.kron(mixing @ np.ones(2), to_hot / cell)
    emitted = np.linalg.solve(system, source).reshape(2, count)
    leaving_hot = 1 - 4 * emitted @ to_hot
    reaching_cold = 1 - 4 * end_integral(length) + 4 * emitted @ to_hot[::-1]
    assert abs(flux @ leaving_hot / (flux @ reaching_cold) - 1) < 1e-6
    return leaving_hot, flux


resistance = []
for length in (25.0, 50.0, rod_length / diameter):
    transmission, flux = rod_exchange(length, 0.9)
    exchange_share = flux[0] * transmission[0] / (flux @ transmission)
    assert abs(exchange_share - share) < 1e-6
    resistance.append(1 / transmission[0])
# Slopes between successive doublings; the combination removes a log term
slope_short = (resistance[1] - resistance[0]) / 25
slope_long = (resistance[2] - resistance[1]) / 50
slope = 2 * slope_long - slope_short
assert abs(slope / 0.75 - 1) < 0.015
finite_factor = 0.75 * (rod_length / diameter) / resistance[2]


# ---- Conductivity from elastic waves of a cubic crystal, rod along [100] ----
def cubic_rod(c11, c12, c44, density, mesh):
    """Conductivities of the three sheets, slowest first, in W/(m K)."""
    theta = (np.arange(mesh) + 0.5) / mesh * pi / 2
    phi = (np.arange(mesh) + 0.5) / mesh * pi / 2
    th, ph = np.meshgrid(theta, phi, indexing="ij")
    th, ph = th.ravel(), ph.ravel()
    d = np.stack([np.sin(th) * np.cos(ph), np.sin(th) * np.sin(ph),
                  np.cos(th)], axis=1)
    matrix = (c12 + c44) * d[:, :, None] * d[:, None, :]
    for i in range(3):
        matrix[:, i, i] = c11 * d[:, i]**2 + c44 * (1 - d[:, i]**2)
    values, vectors = np.linalg.eigh(matrix)
    weight = np.sin(th) / np.sum(np.sin(th))
    result = []
    for j in range(3):
        e = vectors[:, :, j]
        speed = np.sqrt(values[:, j] / density)
        overlap = np.sum(e * d, axis=1)[:, None]
        group = (d * (c11 * e**2 + c44 * (1 - e**2))
                 + (c12 + c44) * e * (overlap - e * d))
        group /= density * speed[:, None]
        assert np.allclose(np.sum(group * d, axis=1), speed)
        across = np.hypot(group[:, 0], group[:, 1])
        mean = np.sum(weight * group[:, 2]**2 / (across * speed**3))
        result.append(2 * pi**2 * kB**4 * temperature**3 / (15 * hbar**3)
                      * 4 * diameter / (3 * pi) * mean)
    return np.array(result)


kappa_T = branch_conductivity(c_trans)
kappa_L = branch_conductivity(c_long)
kappa_total = 2 * kappa_T + kappa_L
density = 2600.0
iso11, iso44 = density * c_long**2, density * c_trans**2
iso = cubic_rod(iso11, iso11 - 2 * iso44, iso44, density, 200)
assert abs(iso.sum() / kappa_total - 1) < 1e-3
assert abs(iso[:2].sum() / iso.sum() - share) < 1e-3
# Zero bulk modulus: the smallest transverse share a stable isotropic solid allows
soft = cubic_rod(4 / 3 * iso44, -2 / 3 * iso44, iso44, density, 200)
minimum_share = share_formula(np.sqrt(3) / 2)
assert abs(soft[:2].sum() / soft.sum() - minimum_share) < 1e-3

# Rough room-temperature elastic constants of LiF, Pa
c11, c12, c44 = 110e9, 45e9, 63e9
coarse = cubic_rod(c11, c12, c44, density, 300)
fine = cubic_rod(c11, c12, c44, density, 600)
cubic_share = fine[:2].sum() / fine.sum()
share_shift = abs(cubic_share - coarse[:2].sum() / coarse.sum())
kappa_shift = abs(fine.sum() / coarse.sum() - 1)
assert share_shift < 0.005 and kappa_shift < 0.02
shear = (c11 - c12 + 3 * c44) / 5
bulk = (c11 + 2 * c12) / 3
mean_cT = np.sqrt(shear / density)
mean_cL = np.sqrt((bulk + 4 * shear / 3) / density)
mean_kappa = 2 * branch_conductivity(mean_cT) + branch_conductivity(mean_cL)


# ---- Walls that are partly specular: simplified estimate ----
# The normal-incidence p is used at every angle, without polarization
# conversion or bulk scattering. Grazing phonons in fact stay specular, so
# with a long bulk path the conductivity rises far more than found here.
def thermal_weight(x):
    return x**4 * np.exp(-x) / np.expm1(-x)**2


def rough_integral(speed, eta):
    scale = 2 * eta * kB * temperature / (hbar * speed)
    # (1+p)/(1-p) with p = exp(-(2 k eta)^2) equals coth((2 k eta)^2 / 2)
    return quad(lambda x: thermal_weight(x) / np.tanh((scale * x)**2 / 2),
                1e-6, 60, limit=300, points=[0.1, 1, 5, 15])[0]


def rough_result(eta):
    part_T = 2 * rough_integral(c_trans, eta) / c_trans**2
    part_L = rough_integral(c_long, eta) / c_long**2
    diffuse = quad(thermal_weight, 1e-6, 60)[0] * (2 / c_trans**2
                                                    + 1 / c_long**2)
    return part_T / (part_T + part_L), (part_T + part_L) / diffuse


share_rough, gain_rough = rough_result(roughness)
share_polished, gain_polished = rough_result(polished_roughness)
share_smooth, _ = rough_result(1e-11)
assert abs(share_smooth - 2 / 3) < 1e-3
assert share_smooth < share_polished < share_rough < share

# ---- Perimeter correction to the count of waveguide channels ----
zeros = [jn_zeros(order, 25) for order in range(66)]
sizes = np.linspace(55, 65, 401)
counts = [sum((1 if order == 0 else 2) * np.sum(z < size)
              for order, z in enumerate(zeros)) for size in sizes]
assert abs(np.mean(counts) - np.mean(sizes**2 / 4 - sizes / 2)) < 5
peak_x = minimize_scalar(lambda x: -thermal_weight(x), bounds=(1, 8),
                         method="bounded").x
k_T = peak_x * kB * temperature / (hbar * c_trans)
k_L = peak_x * kB * temperature / (hbar * c_long)

print(f"Rod diameter: {diameter*1e9:.0f} nm")
print(f"Rod length: {rod_length*1e6:.0f} um")
print(f"Temperature: {temperature:.1f} K")
print(f"Transverse sound speed: {c_trans/1e3:.1f} km/s")
print(f"Longitudinal sound speed: {c_long/1e3:.1f} km/s")
print(f"Speed ratio cT/cL: {ratio:.3f}")
print(f"Heat capacity, one transverse branch: {heat_capacity(c_trans):.2f} J/(m^3 K)")
print(f"Heat capacity, longitudinal branch: {heat_capacity(c_long):.3f} J/(m^3 K)")
print(f"Same from mode sum, transverse: {C_sum_T:.2f} J/(m^3 K)")
print(f"Same from mode sum, longitudinal: {C_sum_L:.3f} J/(m^3 K)")
print(f"Traced mean distance in section: {distance_diffuse:.4f} diameters")
print(f"Mean free path from tracing: {free_path:.4f} diameters")
print(f"Conductivity, one transverse branch: {kappa_T:.5f} W/(m K)")
print(f"Conductivity, longitudinal branch: {kappa_L:.5f} W/(m K)")
print(f"Conductivity, total: {kappa_total:.5f} W/(m K)")
print(f"Ratio of one transverse to longitudinal: {kappa_T/kappa_L:.3f}")
print(f"Transverse share of heat current: {100*share:.2f} %")
print(f"Transverse share of heat capacity: {100*2/(2+ratio**3):.2f} %")
print(f"Share from exchange with conversion: {100*exchange_share:.2f} %")
print(f"Long-rod resistance slope (theory 0.75): {slope:.4f} per diameter")
print(f"Smallest share in a stable isotropic solid: {100*minimum_share:.2f} %")
print("Neglected effects:")
print(f"Finite length, conductivity factor (third digit not converged): {finite_factor:.4f}")
print(f"Heat-weighted peak of hbar*omega/(kB*T): {peak_x:.3f}")
print(f"Transverse wavelength at peak: {2*pi/k_T*1e9:.1f} nm")
print(f"Longitudinal wavelength at peak: {2*pi/k_L*1e9:.1f} nm")
print(f"Perimeter correction, transverse: {100*4/(k_T*diameter):.2f} %")
print(f"Perimeter correction, longitudinal: {100*4/(k_L*diameter):.2f} %")
print(f"Assumed bulk mean free path: {bulk_path*1e3:.1f} mm")
print(f"Diameter over bulk path: {100*diameter/bulk_path:.3f} %")
print(f"Assumed atomic spacing: {atom_spacing*1e9:.1f} nm")
print(f"Transverse k over pi/spacing: {100*k_T*atom_spacing/pi:.2f} %")
print(f"Share, normal-incidence p at all angles, no conversion, roughness {roughness*1e9:.0f} nm: {100*share_rough:.2f} %")
print(f"Conductivity factor in that simplified model: {gain_rough:.4f}")
print(f"Share, normal-incidence p at all angles, no conversion, roughness {polished_roughness*1e9:.0f} nm: {100*share_polished:.2f} %")
print(f"Conductivity factor in that simplified model: {gain_polished:.3f}")
print(f"Share, normal-incidence p at all angles, no conversion, roughness 0.01 nm: {100*share_smooth:.2f} %")
print(f"Rough LiF C11, C12, C44: {c11/1e9:.0f}, {c12/1e9:.0f}, {c44/1e9:.0f} GPa")
print(f"Rough LiF density: {density/1e3:.1f} g/cm^3")
print(f"Elastic anisotropy 2*C44/(C11-C12): {2*c44/(c11-c12):.2f}")
print(f"Voigt-averaged cT, cL: {mean_cT/1e3:.2f}, {mean_cL/1e3:.2f} km/s")
print(f"Voigt-averaged isotropic share: {100*share_formula(mean_cT/mean_cL):.2f} %")
print(f"Voigt-averaged isotropic conductivity: {mean_kappa:.5f} W/(m K)")
print(f"Cubic crystal share, two slow sheets: {100*cubic_share:.2f} %")
print(f"Cubic crystal conductivity, [100] rod: {fine.sum():.5f} W/(m K)")
print(f"Share shift on doubling mesh: {100*share_shift:.3f} percentage points")
print(f"Conductivity shift on doubling mesh: {100*kappa_shift:.3f} %")
print("ALL CHECKS PASSED")
```

Output:

```
Rod diameter: 500 nm
Rod length: 50 um
Temperature: 4.0 K
Transverse sound speed: 4.2 km/s
Longitudinal sound speed: 7.0 km/s
Speed ratio cT/cL: 0.600
Heat capacity, one transverse branch: 35.22 J/(m^3 K)
Heat capacity, longitudinal branch: 7.607 J/(m^3 K)
Same from mode sum, transverse: 35.22 J/(m^3 K)
Same from mode sum, longitudinal: 7.607 J/(m^3 K)
Traced mean distance in section: 0.4244 diameters
Mean free path from tracing: 1.0000 diameters
Conductivity, one transverse branch: 0.02465 W/(m K)
Conductivity, longitudinal branch: 0.00888 W/(m K)
Conductivity, total: 0.05818 W/(m K)
Ratio of one transverse to longitudinal: 2.778
Transverse share of heat current: 84.75 %
Transverse share of heat capacity: 90.25 %
Share from exchange with conversion: 84.75 %
Long-rod resistance slope (theory 0.75): 0.7483 per diameter
Smallest share in a stable isotropic solid: 72.73 %
Neglected effects:
Finite length, conductivity factor (third digit not converged): 0.9733
Heat-weighted peak of hbar*omega/(kB*T): 3.830
Transverse wavelength at peak: 13.2 nm
Longitudinal wavelength at peak: 21.9 nm
Perimeter correction, transverse: 1.68 %
Perimeter correction, longitudinal: 2.79 %
Assumed bulk mean free path: 1.0 mm
Diameter over bulk path: 0.050 %
Assumed atomic spacing: 0.2 nm
Transverse k over pi/spacing: 3.04 %
Share, normal-incidence p at all angles, no conversion, roughness 5 nm: 82.95 %
Conductivity factor in that simplified model: 1.0668
Share, normal-incidence p at all angles, no conversion, roughness 1 nm: 67.77 %
Conductivity factor in that simplified model: 5.403
Share, normal-incidence p at all angles, no conversion, roughness 0.01 nm: 66.67 %
Rough LiF C11, C12, C44: 110, 45, 63 GPa
Rough LiF density: 2.6 g/cm^3
Elastic anisotropy 2*C44/(C11-C12): 1.94
Voigt-averaged cT, cL: 4.42, 7.19 km/s
Voigt-averaged isotropic share: 84.11 %
Voigt-averaged isotropic conductivity: 0.05293 W/(m K)
Cubic crystal share, two slow sheets: 93.07 %
Cubic crystal conductivity, [100] rod: 0.08283 W/(m K)
Share shift on doubling mesh: 0.013 percentage points
Conductivity shift on doubling mesh: 0.190 %
ALL CHECKS PASSED
```
